**First-order and second-order site filling: where the curves differ most**

The program tests the statement that the coverages \(\theta_1=1-e^{-x}\) and \(\theta_2=x/(1+x)\) differ most at the positive root of \(x=2\ln(1+x)\). Here \(\theta\) is the uptake divided by its saturation value, and \(x\) is the initial uptake rate times time, divided by the saturation uptake. The program asserts that both curves agree with numerical integration of their rate laws and with random-event simulations, and that the difference has a single turning point on the scanned range. The output gives the maximum at \(x=2.513\), with a coverage difference of 0.2036. Further assertions cover the first-order curve of half slope that matches the second-order value at this exposure, and the average over exponentially distributed reactivities that reproduces the second-order curve. For the SiO2 example, with rough typical inputs, the output gives a pulse of 1.99 s and a growth difference of 0.0163 nm per cycle. With a freely fitted slope the largest difference drops to 0.102, and with immobile pair sites on a square lattice it drops to about 0.13.

## Check in Python

```python
"""
Result under test: two irreversible site-filling laws with equal initial
slope and equal saturation,
    first order   d(theta)/dx = 1 - theta,
    second order  d(theta)/dx = (1 - theta)**2,
differ most at the positive root of x = 2 ln(1 + x), x = 2.51, where the
coverage difference is x/(1 + x)**2 = 0.20.
theta: uptake / saturation uptake.
x: initial uptake rate * time / saturation uptake (dimensionless exposure).
The example is an aminosilane pulse on hydroxylated SiO2; its inputs are
rough typical values. SI units inside, engineering units in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

rng = np.random.default_rng(12345)


def first_order(x):
    return 1.0 - np.exp(-x)


def second_order(x):
    return x / (1.0 + x)


def gap(x):
    return first_order(x) - second_order(x)


def integrate_filling(order, depletion=0.0, end=40.0):
    """Numerical coverage; gas pressure falls as 1 - depletion*theta."""
    def rate(x, theta):
        return (1.0 - depletion * theta) * (1.0 - theta) ** order
    result = solve_ivp(rate, (0.0, end), [0.0], method="DOP853",
                       rtol=1e-10, atol=1e-12, max_step=0.1,
                       dense_output=True)
    assert result.success
    return lambda x: result.sol(x)[0]


def fill_pairs(site_a, site_b, exposure, number_sites):
    """Fill a pair only if both sites are empty; return filling exposures."""
    order = np.argsort(exposure)
    empty = bytearray(b"\x01") * number_sites
    filled_at = []
    for a, b, x in zip(site_a[order].tolist(), site_b[order].tolist(),
                       exposure[order].tolist()):
        if a != b and empty[a] and empty[b]:
            empty[a] = 0
            empty[b] = 0
            filled_at.append(x)
    return np.array(filled_at)


def pair_coverage(filled_at, x, number_sites):
    return 2.0 * np.searchsorted(filled_at, x, side="right") / number_sites


# Closed coverage curves against numerical integration of the rate laws
numeric_1 = integrate_filling(1)
numeric_2 = integrate_filling(2)
sample = np.array([0.1, 0.5, 1.0, 2.5, 5.0, 10.0, 30.0])
assert np.allclose(numeric_1(sample), first_order(sample), atol=1e-7)
assert np.allclose(numeric_2(sample), second_order(sample), atol=1e-7)

# The same curves from random events on many sites
number = 200000
random_x = np.array([0.5, 1.0, 2.5, 4.0])
for x in random_x:
    hits = rng.integers(0, number, int(x * number))
    assert abs(len(np.unique(hits)) / number - first_order(x)) < 0.006
events = int(4.0 * number / 2)
mixed = fill_pairs(rng.integers(0, number, events),
                   rng.integers(0, number, events),
                   2.0 * np.arange(1, events + 1) / number, number)
mixed_coverage = pair_coverage(mixed, random_x, number)
# Tolerance covers the statistical scatter of order 1/sqrt(number)
assert np.allclose(mixed_coverage, second_order(random_x), atol=0.006)


# Location and height of the maximum
def rate_difference(x):
    return (1.0 - numeric_1(x)) - (1.0 - numeric_2(x)) ** 2


x_star = brentq(lambda x: 2.0 * np.log1p(x) - x, 1.0, 10.0, xtol=1e-13)
gap_star = x_star / (1.0 + x_star) ** 2
x_numeric = brentq(rate_difference, 1.0, 10.0)
gap_numeric = numeric_1(x_numeric) - numeric_2(x_numeric)
x_lambert = -1.0 - 2.0 * lambertw(-0.5 * np.exp(-0.5), -1).real
assert abs(x_star - x_numeric) < 1e-5
assert abs(x_star - x_lambert) < 1e-9
assert abs(gap_star - gap_numeric) < 1e-7
assert round(x_star, 2) == 2.51 and round(gap_star, 2) == 0.20
scan = np.logspace(-2, np.log10(40.0), 2000)
signs = np.sign(rate_difference(scan))
assert np.count_nonzero(np.diff(signs)) == 1 and signs[0] > 0
assert np.all(numeric_1(scan) > numeric_2(scan))
assert abs((numeric_1(0.01) - numeric_2(0.01)) / 0.01**2 - 0.5) < 0.01
assert abs(30.0 * (numeric_1(30.0) - numeric_2(30.0)) - 1.0) < 0.04
newton_start = 2.5
newton_g = 2.0 * np.log1p(newton_start) - newton_start
newton_slope = 2.0 / (1.0 + newton_start) - 1.0
newton_next = newton_start - newton_g / newton_slope
assert abs(newton_next - x_numeric) < 1e-4

# What changes if the initial slope is not known
slope_match = brentq(lambda k: first_order(k * x_numeric)
                     - numeric_2(x_numeric), 0.1, 1.0)
assert abs(slope_match - 0.5) < 1e-5
fit_x = np.linspace(0.0, 60.0, 60001)
fit = minimize_scalar(
    lambda k: np.max(np.abs(first_order(k * fit_x) - second_order(fit_x))),
    bounds=(0.2, 1.0), method="bounded", options={"xatol": 1e-9})
fit_error = first_order(fit.x * fit_x) - second_order(fit_x)
assert abs(fit_error.max() + fit_error.min()) < 1e-4
assert fit.fun < gap_star

# First-order sites with exponentially distributed reactivity
for x in (0.5, x_star, 8.0):
    average = quad(lambda k: np.exp(-k) * first_order(k * x), 0, np.inf)[0]
    assert abs(average - numeric_2(x)) < 1e-7

# Example: inputs and kinetic-gas flux
temperature = 573.0
pressure_torr = 0.1
mass_u = 174.0
sticking = 2e-5
growth_sat_nm = 0.08
film_density = 2200.0
oxide_mass_u = 60.08
pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
gas_density = pressure / thermal
flux = pressure / np.sqrt(2.0 * np.pi * mass * thermal)
speed = np.sqrt(thermal / mass)
flux_quad = gas_density * speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(flux / flux_quad - 1.0) < 1e-8
silicon_density = film_density / (oxide_mass_u * const.atomic_mass)
uptake_sat = silicon_density * growth_sat_nm * 1e-9
initial_rate = sticking * flux
time_unit = uptake_sat / initial_rate
time_star = x_star * time_unit


# Time of largest difference directly from the dimensional rate laws
def uptake_rates(t, uptake):
    free = 1.0 - uptake / (uptake_sat * 1e-18)
    return initial_rate * 1e-18 * np.array([free[0], free[1] ** 2])


pulse = solve_ivp(uptake_rates, (0.0, 5 * time_star), [0.0, 0.0],
                  method="DOP853", rtol=1e-10, atol=1e-12,
                  max_step=time_star / 50, dense_output=True)
time_numeric = brentq(
    lambda t: np.subtract(*uptake_rates(t, pulse.sol(t))),
    0.3 * time_star, 4 * time_star)
assert abs(time_numeric / time_star - 1.0) < 1e-5
growth_1 = growth_sat_nm * first_order(x_star)
growth_2 = growth_sat_nm * second_order(x_star)
growth_gap = growth_1 - growth_2
direct_gap = np.subtract(*pulse.sol(time_numeric)) * 1e18
assert abs(direct_gap / silicon_density * 1e9 - growth_gap) < 1e-7

# Neglected effect: pair sites that cannot move. A ring checks the routine.
ring_sites = np.arange(number)
ring = fill_pairs(ring_sites, np.roll(ring_sites, -1),
                  2.0 * rng.exponential(size=number), number)
ring_exact = 1.0 - np.exp(-2.0 * (1.0 - np.exp(-random_x / 2.0)))
assert np.allclose(pair_coverage(ring, random_x, number), ring_exact,
                   atol=0.006)
side = 300
square = np.arange(side * side).reshape(side, side)
bond_a = np.concatenate([square.ravel(), square.ravel()])
bond_b = np.concatenate([np.roll(square, -1, 0).ravel(),
                         np.roll(square, -1, 1).ravel()])
scaled_x = np.linspace(0.0, 10.0, 1001)
jammed, lattice_gaps = [], []
for _ in range(2):
    lattice = fill_pairs(bond_a, bond_b,
                         4.0 * rng.exponential(size=len(bond_a)), side**2)
    limit = 2.0 * len(lattice) / side**2
    # Rescaling restores unit initial slope and unit saturation
    scaled = pair_coverage(lattice, limit * scaled_x, side**2) / limit
    jammed.append(limit)
    lattice_gaps.append(np.max(first_order(scaled_x) - scaled))
assert abs(lattice_gaps[0] - lattice_gaps[1]) < 0.01
assert max(lattice_gaps) < gap_star - 0.03

# Neglected effect: gas used up in a closed volume above one wafer
wafer_diameter = 0.300
volume = 1e-3
depletion = (np.pi * wafer_diameter**2 / 4 * uptake_sat
             / (gas_density * volume))
depleted_1 = integrate_filling(1, depletion)(x_star)
depleted_2 = integrate_filling(2, depletion)(x_star)
gap_depleted = depleted_1 - depleted_2

# Neglected effect: pressure rises with a finite time constant
rise_time = 0.1
x_lagged = quad(lambda t: 1.0 - np.exp(-t / rise_time), 0,
                time_star)[0] / time_unit
gap_lagged = gap(x_lagged)
shift_1 = first_order(x_star) - first_order(x_lagged)
shift_2 = second_order(x_star) - second_order(x_lagged)
assert abs(gap_lagged - gap_star) < 0.1 * shift_1

# Neglected effects: diffusion drop, desorption, parasitic growth
diffusivity = 0.05
distance = 0.01
diffusion_drop = initial_rate * distance / (diffusivity * gas_density)
binding_ev = 2.0
attempt_rate = 1e13
desorbed = attempt_rate * time_star * np.exp(-binding_ev * const.e / thermal)
parasitic_limit = 0.5 * growth_gap / time_star
assert diffusion_drop < 0.01 and desorbed < 0.01

print("DIMENSIONLESS RESULT")
print(f"g(2.50), g(2.52): {2*np.log(3.5)-2.5:.5f}, {2*np.log(3.52)-2.52:.5f}")
print(f"Newton from 2.5: slope {newton_slope:.5f}, next x {newton_next:.5f}")
print(f"x* from root condition: {x_star:.6f}")
print(f"x* from integrated rate laws: {x_numeric:.6f}")
print(f"largest coverage difference, formula: {gap_star:.6f}")
print(f"largest difference, integrated laws: {gap_numeric:.6f}")
print(f"common slope d(theta)/dx at x*: {np.exp(-x_star):.5f}")
print("x, first order, second order, difference:")
for x in (0.5, 1.0, x_star, 5.0, 10.0):
    print(f"  {x:6.3f} {first_order(x):.4f} {second_order(x):.4f} {gap(x):.4f}")
print(f"random pair events at x=2.5: coverage {mixed_coverage[2]:.3f}")
print("IF THE SLOPE IS NOT KNOWN")
print(f"first-order slope matching second order at x*: {slope_match:.5f}")
print(f"best fitted first-order slope (minimax): {fit.x:.4f}")
print(f"largest difference left after that fit: {fit.fun:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K; pressure: {pressure_torr} Torr")
print(f"molecular mass: {mass_u:.0f} u; initial sticking: {sticking:.0e}")
print(f"saturated growth: {growth_sat_nm} nm per cycle")
print(f"film density: {film_density/1000:.1f} g/cm3")
print(f"SiO2 formula mass: {oxide_mass_u:.2f} u")
print("EXAMPLE RESULTS")
print(f"gas flux: {flux*1e-18:.4e} per nm2 per s")
print(f"Si density in film: {silicon_density*1e-27:.3f} per nm3")
print(f"saturation uptake: {uptake_sat*1e-18:.3f} molecules per nm2")
print(f"OH sites needed by pair filling: {2*uptake_sat*1e-18:.2f} per nm2")
print(f"initial uptake rate: {initial_rate*1e-18:.3f} per nm2 per s")
print(f"time for x = 1: {time_unit:.3f} s")
print(f"pulse time at x*: {time_star:.3f} s")
print(f"dose at x*: {pressure_torr*time_star:.4f} Torr s")
print(f"growth, first order: {growth_1:.4f} nm per cycle")
print(f"growth, second order: {growth_2:.4f} nm per cycle")
print(f"difference: {growth_gap:.4f} nm = {growth_gap*10:.3f} angstrom")
print(f"difference after 100 cycles: {100*growth_gap:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"immobile pairs, square lattice: jam at {np.mean(jammed):.3f}")
print(f"rescaled largest difference there: {np.mean(lattice_gaps):.2f}")
print(f"wafer {wafer_diameter*1000:.0f} mm, closed volume {volume*1000:.0f} L")
print(f"gas used at saturation: {100*depletion:.1f} %")
print(f"difference at x* with depletion: {gap_depleted:.4f}")
print(f"pressure rise time: {rise_time} s; exposure reached: {x_lagged:.3f}")
print(f"coverage loss, first and second: {shift_1:.4f}, {shift_2:.4f}")
print(f"difference with pressure rise: {gap_lagged:.4f}")
print(f"assumed diffusivity {diffusivity} m2/s over {distance*100:.0f} cm")
print(f"relative gas-density drop at wafer: {diffusion_drop:.1e}")
print(f"assumed binding {binding_ev} eV, attempts {attempt_rate:.0e} per s")
print(f"upper bound on fraction desorbed in pulse: {desorbed:.1e}")
print(f"parasitic growth equal to half gap: {parasitic_limit:.4f} nm/s")
print("all assertions hold")
```

Output:

```
DIMENSIONLESS RESULT
g(2.50), g(2.52): 0.00553, -0.00308
Newton from 2.5: slope -0.42857, next x 2.51289
x* from root condition: 2.512862
x* from integrated rate laws: 2.512862
largest coverage difference, formula: 0.203632
largest difference, integrated laws: 0.203632
common slope d(theta)/dx at x*: 0.08104
x, first order, second order, difference:
   0.500 0.3935 0.3333 0.0601
   1.000 0.6321 0.5000 0.1321
   2.513 0.9190 0.7153 0.2036
   5.000 0.9933 0.8333 0.1599
  10.000 1.0000 0.9091 0.0909
random pair events at x=2.5: coverage 0.715
IF THE SLOPE IS NOT KNOWN
first-order slope matching second order at x*: 0.50000
best fitted first-order slope (minimax): 0.5317
largest difference left after that fit: 0.1019
EXAMPLE INPUTS (rough typical values)
temperature: 573 K; pressure: 0.1 Torr
molecular mass: 174 u; initial sticking: 2e-05
saturated growth: 0.08 nm per cycle
film density: 2.2 g/cm3
SiO2 formula mass: 60.08 u
EXAMPLE RESULTS
gas flux: 1.1125e+05 per nm2 per s
Si density in film: 22.052 per nm3
saturation uptake: 1.764 molecules per nm2
OH sites needed by pair filling: 3.53 per nm2
initial uptake rate: 2.225 per nm2 per s
time for x = 1: 0.793 s
pulse time at x*: 1.992 s
dose at x*: 0.1992 Torr s
growth, first order: 0.0735 nm per cycle
growth, second order: 0.0572 nm per cycle
difference: 0.0163 nm = 0.163 angstrom
difference after 100 cycles: 1.63 nm
NEGLECTED EFFECTS
immobile pairs, square lattice: jam at 0.908
rescaled largest difference there: 0.13
wafer 300 mm, closed volume 1 L
gas used at saturation: 7.4 %
difference at x* with depletion: 0.2013
pressure rise time: 0.1 s; exposure reached: 2.387
coverage loss, first and second: 0.0109, 0.0106
difference with pressure rise: 0.2033
assumed diffusivity 0.05 m2/s over 1 cm
relative gas-density drop at wafer: 2.6e-04
assumed binding 2.0 eV, attempts 1e+13 per s
upper bound on fraction desorbed in pulse: 5.1e-05
parasitic growth equal to half gap: 0.0041 nm/s
all assertions hold
```
